# Why LSDA Bends the Energy of a Fractionally Occupied Hydrogenic Atom

## The symptom

In the local spin-density approximation (LSDA) the hydrogen atom has an energy of −0.479 hartree. The exact value is −0.500, so the error is about 4 percent. The occupied orbital energy of the same calculation is −0.269 hartree, a little over half of what it should be if minus that energy is read as the ionization energy. A second failure appears when one electron is shared by two protons infinitely far apart. Each proton then carries half an electron, and LSDA gives the pair −0.579 hartree, although the exact energy is still −0.500.

Both failures come from the energy $E(f)$ of an atom whose lowest spin orbital holds $f$ electrons, $0\le f\le1$. The exact and Hartree-Fock curves are straight for this first electron. The LSDA curve is bent: concave close to $f=0$ and convex over most of the interval. Calling it simply convex misses the first part.

The nucleus has charge $Z$ and infinite mass, relativity is left out, and hartree atomic units are used. The one-electron Hamiltonian is $h=-\tfrac12\nabla^2-Z/r$, with lowest eigenvalue $\varepsilon_1=-Z^2/2$.

## Why the reference curves are straight

**Exact energy.** A fractional electron number is an average over an ensemble with weights $p_N$, where $\sum_N p_N=1$ and $\sum_N Np_N=f$. Electron repulsion is positive, so the $N$-electron Hamiltonian is bounded below by $\sum_i h_i$, and each $h_i$ by $\varepsilon_1$. Hence $E(N)\ge N\varepsilon_1$ and

$$\sum_N p_NE(N)\ \ge\ \varepsilon_1\sum_N Np_N=f\varepsilon_1 .$$

The mixture of the bare nucleus, with weight $1-f$, and the one-electron atom, with weight $f$, reaches this bound. Therefore $E_{\rm exact}(f)=f\varepsilon_1$.

**Hartree-Fock.** Let the one-particle density matrix be $\gamma=f|\phi\rangle\langle\phi|$, with $\rho=|\phi|^2$ normalized to one, and define

$$U=\frac12\iint\frac{\rho(\mathbf r)\rho(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r' .$$

The direct energy is $f^2U$ and the exchange energy is $-f^2U$. They cancel, leaving $f\langle h\rangle$, whose minimum is $f\varepsilon_1$. Spreading the occupation over several orbitals does not help: a positive $\gamma$ obeys $|\gamma(x,x')|^2\le\gamma(x,x)\gamma(x',x')$, so direct plus exchange energy is never negative, while ${\rm Tr}\,h\gamma\ge f\varepsilon_1$.

In Hartree-Fock theory this straightness is special to the first electron. For the second electron of helium, with one spin-up electron in $\phi_u$ and $f$ spin-down electrons in $\phi_d$, the energy is $\langle h\rangle_u+f\langle h\rangle_d+fJ_{ud}$, where $J_{ud}$ is their Coulomb repulsion. At fixed orbitals this is linear in $f$, but the best orbitals now depend on $f$. A minimum over linear functions is concave. The computed energy at $f=1/2$ lies 0.012 hartree above the chord.

## Why LSDA bends

Local exchange for a fully spin-polarized density $n$ is

$$E_x[n]=-\frac34\left(\frac6\pi\right)^{1/3}\int n^{4/3}\,d\mathbf r .$$

With $n=f\rho$, and $E_x$ without argument denoting its value at $n=\rho$, the LSDA energy is the minimum over $\phi$ of

$$F(f,\phi)=f\langle h\rangle+f^2U+f^{4/3}E_x+E_c[f\rho].$$

Exact exchange would scale as $f^2$ and remove the Hartree term at every $f$. A term in $f^{4/3}$ cannot.

**The slope.** When $f$ changes, $\phi$ changes too. At the minimum, however, $\phi$ satisfies the Kohn-Sham equation $h_{\rm KS}\phi=\varepsilon\phi$, and a change $\delta\phi$ alters $F$ by

$$2f\,{\rm Re}\langle\delta\phi|h_{\rm KS}|\phi\rangle=f\varepsilon\,\delta\langle\phi|\phi\rangle=0,$$

because the norm is fixed. The explicit dependence on $f$ remains:

$$\frac{dE}{df}=\langle h\rangle+2fU+\frac43f^{1/3}E_x+\int v_c(f\rho)\rho\,d\mathbf r .$$

The right side is the orbital energy $\varepsilon(f)$. The Hartree potential of $f\rho$ has expectation value $2fU$. The exchange potential $-(6/\pi)^{1/3}(f\rho)^{1/3}$ has expectation value $-(6/\pi)^{1/3}f^{1/3}\int\rho^{4/3}d\mathbf r=\tfrac43f^{1/3}E_x$. This is Janak's theorem, $dE/df=\varepsilon$.

**The curvature.** It follows that $E''=d\varepsilon/df$. Differentiating at fixed orbital, and leaving out correlation for the moment, gives

$$\left.\frac{\partial^2F}{\partial f^2}\right|_\phi=2U-\frac49|E_x|f^{-2/3}.$$

The Hartree term raises the level at a constant rate as charge is added. The exchange term lowers it at a rate that diverges as $f\to0$. Exchange wins at small $f$, Hartree repulsion at larger $f$.

**Relaxation.** Let $\phi_{f_0}$ be the optimal orbital at $f_0$. For any other $f$ it is only a trial orbital, so $F(f,\phi_{f_0})-E(f)\ge0$, with equality at $f_0$. This difference has a minimum there, and its second derivative cannot be negative:

$$E''(f_0)\le\left.\frac{\partial^2F}{\partial f^2}\right|_{\phi_{f_0}} .$$

As $f\to0$ the interaction potentials vanish and the orbital becomes the hydrogenic 1s function. The right side then tends to $-\infty$, so relaxation cannot remove the concave region. Correlation does not remove it either: it lowered the fixed-1s curvature at all six occupations tested.

## How large: the fixed 1s orbital

For $\rho=Z^3e^{-2Zr}/\pi$ the Hartree potential is $v_H=1/r-(Z+1/r)e^{-2Zr}$. Indeed $rv_H$ vanishes at the nucleus, tends to 1 far away, and satisfies $(rv_H)''=-4\pi r\rho$. Then

$$2U=4Z^3\int_0^\infty r^2e^{-2Zr}v_H\,dr
=4Z\left(\frac14-\frac1{32}-\frac1{16}\right)=\frac{5Z}{8}.$$

For exchange,

$$\int\rho^{4/3}d\mathbf r=\left(\frac{Z^3}{\pi}\right)^{4/3}4\pi\,\frac{2}{(8Z/3)^3}=\frac{27Z}{64\,\pi^{1/3}},
\qquad E_x=-\frac{81}{256}\left(\frac6{\pi^2}\right)^{1/3}Z .$$

For hydrogen $U=0.3125$ and $E_x=-0.2680$ hartree. Without correlation, the errors at $f=1$ are

$$\text{energy: }U+E_x=0.0445,\qquad
\text{slope: }2U+\tfrac43E_x=0.6250-0.3574=0.2676 .$$

The slope error is six times the energy error. Writing it as $\tfrac23U+\tfrac43(U+E_x)=0.208+0.059$ shows why: even if the energy error vanished, the different powers of $f$ would leave $\tfrac23U$. It also equals the curvature integrated from 0 to 1, since $\int_0^1f^{-2/3}df=3$ is finite.

The curvature vanishes when $f^{2/3}=2|E_x|/(9U)=0.1906$, which gives $f=0.083$. The energy crosses the exact line when $f^2U=f^{4/3}|E_x|$, or $f=(|E_x|/U)^{3/2}=0.794$. Both occupations are independent of $Z$, because $U$ and $E_x$ are proportional to $Z$.

The concave start does not lift the curve above its own chord. At fixed orbital,

$$\frac{F(f)-fF(1)}{f}=-U(1-f)+|E_x|(1-f^{1/3})<0\qquad(0<f<1),$$

since $f^{1/3}>f$ and $|E_x|<U$.

## How large: self-consistent hydrogen

With the orbital relaxed and Perdew-Wang correlation included, the results in hartree are:

| $f$ | exact $E$ | LSDA $E$ | $\varepsilon$ | $E''$ |
|---|---|---|---|---|
| 0.02 | −0.0100 | −0.0116 | −0.603 | −1.22 |
| 0.10 | −0.0500 | −0.0614 | −0.628 | 0.05 |
| 0.25 | −0.1250 | −0.1535 | −0.593 | 0.35 |
| 0.50 | −0.2500 | −0.2894 | −0.490 | 0.44 |
| 0.75 | −0.3750 | −0.3980 | −0.378 | 0.45 |
| 0.95 | −0.4750 | −0.4647 | −0.290 | 0.43 |

The orbital energy starts at −0.5 in the limit $f\to0$, falls while exchange dominates, and turns at $f=0.090$, where the curvature changes sign. It then climbs to −0.269 hartree (−7.32 eV) at $f=1$. The total energy there is −0.479 hartree (−13.03 eV). Relative to the exact line, the energy error is 0.021 and the slope error 0.231 hartree.

The curvature no longer grows steadily towards $f=1$, as it does for the fixed 1s orbital. Relaxation accounts for this. At $f=0.50$ the curvature is 0.017 below the bound taken with that occupation's own orbital; at $f=0.95$ it is 0.053 below. The bound itself, taken with an orbital that changes with $f$, also stops growing: it is 0.484 at $f=0.75$ and 0.482 at $f=0.95$.

At $f=1/2$ the energy lies $0.2894-0.4787/2=0.050$ hartree below the chord. Two distant protons with half an electron each therefore have energy $2E(1/2)=-0.579$, which is 0.100 hartree below the LSDA energy with the electron on one proton. The exact energies of the two arrangements are equal. LSDA rewards spreading the charge.

## Highly charged ions

For large $Z$ the nuclear attraction dominates and relaxation can be treated by perturbation theory. Without correlation, the potential acting on the 1s orbital is $fv_H+f^{1/3}v_x$, with $v_H$ and $v_x$ taken for the unit-occupied density. For a small real change $\delta$ orthogonal to the 1s orbital $\phi_0$, the energy changes to second order by

$$f\left[\langle\delta|h-\varepsilon_1|\delta\rangle+2\langle\delta|fv_H+f^{1/3}v_x|\phi_0\rangle\right].$$

Minimizing over the component of $\delta$ along each excited state $k$ gives

$$E_2=-f\sum_k\frac{|\langle k|fv_H+f^{1/3}v_x|\phi_0\rangle|^2}{\varepsilon_k-\varepsilon_1}
=-\left(af^3+2bf^{7/3}+cf^{5/3}\right).$$

The sum includes the continuum. Quadratic terms from the change of $v_H$ and $v_x$ with $\delta$ are left out: $\delta$ is of order $1/Z$ and these terms carry one factor of $Z$, so they vanish as $1/Z$. The matrix elements and the energy gaps scale as $Z$ and $Z^2$, so $a$, $b$ and $c$ do not depend on $Z$. Their values are 0.0555, −0.0468 and 0.0395 hartree; $b$ is negative because $v_H$ pushes the electron outward while $v_x$ pulls it inward. Relative to the fixed 1s orbital, the curvature changes by

$$E_2''=-\left(6af+\frac{56}9bf^{1/3}+\frac{10}9cf^{-1/3}\right).$$

At $f=1/2$ this is $-(0.1665-0.2309+0.0553)=+0.009$ hartree, and at $f=0.95$ it is −0.075. The positive value does not contradict the bound, which uses the relaxed orbital, with its own $U$ and $E_x$. The fixed-orbital curvature meanwhile grows as $Z$, reaching 13.95 hartree at $f=1/2$ for $Z=32$. At this occupation the simple formula thus becomes relatively more accurate as $Z$ grows, but the absolute bending becomes worse. The relative error falls as $1/Z$ at any fixed occupation except $f=0.083$ itself, where the formula passes through zero; close to that point it starts from a larger value.

## What to do about it

For the hydrogen atom, take the ionization energy from a difference of total energies: $E(0)-E(1)=0.479$ hartree, against 0.269 from the orbital energy at full occupation. If one orbital energy must serve, half occupation is the better choice: by Janak's theorem $E(1)-E(0)=\int_0^1\varepsilon\,df$, and $\varepsilon(1/2)=-0.490$ is the midpoint estimate of that integral, 0.012 from the LSDA difference of −0.479. For hydrogen this estimate happens to land nearer the exact −0.500 (0.010 away) than the difference itself does (0.021 away), because the midpoint error and the LSDA energy error have opposite signs.

Total-energy differences lose this advantage when the missing charge can spread. If $n$ distant hydrogen atoms lose one electron and share the hole equally, the difference is $n[E(1-1/n)-E(1)]$. For $n=2$ this is 0.379 hartree, and as $n$ grows it tends to $-dE/df$ at $f=1$, which is the orbital-energy value 0.269 again.

Replacing a fraction $\alpha$ of local exchange by exact exchange changes the nonlinear part, at fixed orbital and without correlation, to

$$f^2U-\alpha f^2U+(1-\alpha)f^{4/3}E_x=(1-\alpha)\left(f^2U+f^{4/3}E_x\right).$$

With $\alpha=1/4$ the slope error falls from 0.268 to 0.201 hartree, so a modest fraction leaves most of it. The Perdew-Zunger self-interaction correction subtracts the Hartree and LSDA exchange-correlation energies of $f\rho$ itself. For this single orbital it leaves $f\langle h\rangle$ and restores the line. That argument does not carry over to several electrons, where relaxation can bend even the Hartree-Fock curve.

To diagnose another functional, compute $\varepsilon$ at several occupations, including small ones. A parabola fitted near $f=1$ would miss the concave region. The numerical output gives the remaining values.

## Table of computed values

```
Hydrogen, Z = 1; energies in hartree unless stated
U = 0.312500   Ex = -0.268037
E(2 electrons), s-only Gaussian basis = -0.51266
Hartree-Fock in Gaussian basis:
  f = 0.25  E = -0.124999  E/f = -0.499997
  f = 0.50  E = -0.249999  E/f = -0.499997
  f = 0.75  E = -0.374998  E/f = -0.499997
  f = 1.00  E = -0.499997  E/f = -0.499997
Fixed 1s orbital, exchange only:
  energy error at f=1, U+Ex = 0.044463
  slope error at f=1, 2U+4Ex/3 = 0.267617
  ratio slope error/energy error = 6.019
  inflection at f = 0.0832
  crosses exact line at f = 0.7944
  f = 0.02  curvature x: -0.9918  x+c: -1.1149
  f = 0.10  curvature x: 0.0721  x+c: 0.0429
  f = 0.25  curvature x: 0.3248  x+c: 0.3121
  f = 0.50  curvature x: 0.4359  x+c: 0.4292
  f = 0.75  curvature x: 0.4807  x+c: 0.4761
  f = 1.00  curvature x: 0.5059  x+c: 0.5024
Self-consistent LSDA with correlation (last column: curvature
with the relaxed orbital of that f held fixed):
  f     E exact    E LSDA     orb.energy  curvature  fixed-orb.
  0.02  -0.01000   -0.01162   -0.60263    -1.2165    -1.1971
  0.10  -0.05000   -0.06141   -0.62814    0.0496    0.0509
  0.25  -0.12500   -0.15349   -0.59263    0.3455    0.3477
  0.50  -0.25000   -0.28936   -0.49047    0.4432    0.4599
  0.75  -0.37500   -0.39796   -0.37813    0.4479    0.4839
  0.95  -0.47500   -0.46473   -0.29027    0.4284    0.4816
  f=1: E = -0.47871, orbital energy = -0.26902
  f=1: E = -13.026 eV, orbital energy = -7.320 eV
  f=1 errors: energy 0.02129, slope 0.23098
  E(0.5) minus own chord = -0.05000
  Gaussian-basis check, E(1) = -0.47871
Exchange only, f=1: E = -0.45708, orbital energy = -0.24693
Relaxed inflection: x 0.0835, x+c 0.0898
Largest Janak mismatch = 5.2e-07
(eps+1/2)/f^(1/3) at f=1e-6: -0.35798; 4Ex/3 = -0.35738
Exchange-only curvature at f = 0.5:
  Z =  1  fixed 1s 0.4359  relaxed 0.4450
  Z =  4  fixed 1s 1.7436  relaxed 1.7527
  Z = 16  fixed 1s 6.9743  relaxed 6.9834
  Z = 32  fixed 1s 13.9487  relaxed 13.9578
Second-order sums: HH 0.05550, HX -0.04675, XX 0.03949
Relaxed minus fixed-1s curvature, Z = 1, 4, 16, 32; limit:
  f = 0.25  0.0304  0.0303  0.0303  0.0302;  0.0304
  f = 0.50  0.0091  0.0091  0.0091  0.0091;  0.0091
  f = 0.95  -0.0769  -0.0754  -0.0751  -0.0751;  -0.0750
Helium, Hartree-Fock, second electron:
  E(f=0) = -1.99992, E(0.5) = -2.41897, E(1) = -2.86156
  E(0.5) minus chord = 0.01177
```
